# Appendix: Scale length of a gate-all-around nanowire, with a faulty derivation and its repair

## 1. Premises and conventions

A semiconductor cylinder of radius $R$ and relative permittivity $\varepsilon_s$ lies along the $z$ axis. An insulator shell of thickness $t_i$ and relative permittivity $\varepsilon_i$ surrounds it, and a metal gate covers the shell at $r=b=R+t_i$. Both permittivities are uniform and isotropic, the device is axially symmetric, and mobile charge is left out of the Poisson equation (subthreshold operation).

The potential is split as $\psi(r,z)=\psi_0(r)+\varphi(r,z)$. The part $\psi_0$ takes up the dopant charge, any fixed charge that is uniform along $z$, and the gate voltage. The remainder $\varphi$ carries the influence of source and drain. It obeys $\nabla\cdot(\varepsilon\nabla\varphi)=0$ and vanishes on the gate.

A separated solution has the form $\varphi=f(r)\,e^{\pm kz}$ with $k>0$. Within each material this gives

$$f''+\frac{f'}{r}+k^2f=0, \tag{A1}$$

whose independent solutions are the Bessel functions $J_0(kr)$ and $Y_0(kr)$. The conditions on $f$ are

$$f \text{ finite at } r=0,\qquad f \text{ and } \varepsilon f' \text{ continuous at } r=R,\qquad f(b)=0. \tag{A2}$$

The scale length is defined by $\Lambda=\pi/k$ with the smallest admissible $k$, so that the slowest mode falls off from the source as $e^{-\pi z/\Lambda}$. The first positive zero of $J_0$ is written $j$; its value is 2.405.

The numerical case is a silicon wire with $R$ = 3 nm and $t_i$ = 1 nm. For silicon the compiled static dielectric constant is 11.7 (300 K, Ioffe Institute). The shell is a model oxide with an assumed relative permittivity of 4, so the lengths below belong to this model.

## 2. A derivation that is wrong

**This section contains an error, and its result is wrong.**

The potential must be finite, and $Y_0(kr)$ diverges at $r=0$. The function $Y_0$ is therefore discarded, which leaves

$$f=A\,J_0(kr)\quad(r<R),\qquad f=B\,J_0(kr)\quad(R<r<b). \tag{A3}$$

The gate condition $B\,J_0(kb)=0$ gives $kb=j$ for the lowest mode. Since $kR<j$, the factor $J_0(kR)$ is not zero, and continuity of $f$ at $r=R$ gives $A=B$. Hence

$$\Lambda_{\text{wrong}}=\frac{\pi b}{j}. \tag{A4}$$

The prefactor $\pi/j$ is 1.306, and for the silicon wire $\Lambda_{\text{wrong}}$ = 5.23 nm.

## 3. The symptom

Equation (A4) contains neither $\varepsilon_s$ nor $\varepsilon_i$, although the permittivities enter the conditions (A2). The condition that contains them, continuity of $\varepsilon f'$, was not used in reaching (A4).

Inserting the wrong mode into that condition exposes the conflict. With $A=B$ the slope $f'(R)=-kA\,J_1(kR)$ is the same on both sides of the interface, so the radial displacements satisfy

$$\frac{D_r(R^-)}{D_r(R^+)}=\frac{\varepsilon_s}{\varepsilon_i}. \tag{A5}$$

The ratio should be 1, and in the numerical case it is 2.92. By Gauss's law the mode (A3) would need an interface charge

$$\sigma=D_r(R^+)-D_r(R^-)=(\varepsilon_i-\varepsilon_s)\,\varepsilon_0\,kA\,J_1(kR)\,e^{-kz}, \tag{A6}$$

written here for the branch that decays with $z$. The premises contain no such charge, because fixed charge uniform along $z$ already belongs to $\psi_0$.

A count of unknowns shows the same defect. The overall amplitude of a mode is free, so (A3) offers two unknowns, $B/A$ and $k$. Two continuity conditions and one gate condition stand against them.

## 4. The faulty line

The fault is the second half of (A3). Finiteness at $r=0$ restricts a function whose domain includes the axis. The shell occupies $R\le r\le b$, where $kr\ge kR>0$ and $Y_0(kr)$ is finite. The argument therefore removes $Y_0$ from the core and leaves it in the shell.

With $Y_0$ restored, the shell has two amplitudes. The unknowns are then two amplitude ratios and $k$, which matches the three conditions.

## 5. The mended derivation

The core keeps $f=A\,J_0(kr)$. In the shell, the combination of $J_0$ and $Y_0$ that vanishes at $r=b$ is

$$f=C\left[J_0(kr)\,Y_0(kb)-Y_0(kr)\,J_0(kb)\right]. \tag{A7}$$

With $J_0'=-J_1$ and $Y_0'=-Y_1$, the slopes at the interface are

$$f'(R^-)=-kA\,J_1(kR),\qquad f'(R^+)=-kC\left[J_1(kR)\,Y_0(kb)-Y_1(kR)\,J_0(kb)\right].$$

Dividing the continuity condition for $\varepsilon f'$ by that for $f$ removes $A$ and $C$:

$$\boxed{\;\varepsilon_s\frac{J_1(kR)}{J_0(kR)}=\varepsilon_i\,\frac{J_1(kR)\,Y_0(kb)-Y_1(kR)\,J_0(kb)}{J_0(kR)\,Y_0(kb)-Y_0(kR)\,J_0(kb)}\;} \tag{A8}$$

The smallest positive root $k$ gives $\Lambda=\pi/k$.

### The weight of the discarded function

Let the core amplitude be 1 and write the shell function as $\alpha J_0(kr)+\beta Y_0(kr)$. The two interface conditions become

$$\alpha J_0(kR)+\beta Y_0(kR)=J_0(kR),\qquad \alpha J_1(kR)+\beta Y_1(kR)=\frac{\varepsilon_s}{\varepsilon_i}J_1(kR).$$

The Wronskian relation

$$J_1(x)\,Y_0(x)-J_0(x)\,Y_1(x)=\frac{2}{\pi x} \tag{A9}$$

supplies the determinant of this pair, and the solution is

$$\alpha=1+\frac{\pi kR}{2}\left(\frac{\varepsilon_s}{\varepsilon_i}-1\right)J_1(kR)\,Y_0(kR),\qquad
\beta=-\frac{\pi kR}{2}\left(\frac{\varepsilon_s}{\varepsilon_i}-1\right)J_0(kR)\,J_1(kR). \tag{A10}$$

For equal permittivities $\beta=0$, and the ansatz (A3) is then legitimate. For unequal permittivities $\beta$ differs from zero whenever $J_0(kR)\,J_1(kR)\neq0$. In the numerical case the mended mode has $\beta$ = −1.28.

The gate condition $\alpha J_0(kb)+\beta Y_0(kb)=0$ gives (A8) in a form without quotients. With the abbreviation $\Delta=J_0(kR)\,Y_0(kb)-Y_0(kR)\,J_0(kb)$ it reads

$$G(k)\equiv(\varepsilon_s-\varepsilon_i)\,J_1(kR)\,\Delta-\frac{2\varepsilon_i}{\pi kR}\,J_0(kb)=0. \tag{A11}$$

### The sign of the error

Let $\varepsilon_s>\varepsilon_i$. As $k\to0$, $\Delta$ tends to $(2/\pi)\ln(b/R)$ and $J_1(kR)$ tends to zero, so the last term of (A11) drives $G$ to $-\infty$. At $kb=j$ that term vanishes and

$$G=(\varepsilon_s-\varepsilon_i)\,J_1(kR)\,J_0(kR)\,Y_0(j).$$

Here $J_0(kR)$ and $J_1(kR)$ are positive because $0<kR<j$. By (A9), $Y_0(j)=2/[\pi j J_1(j)]$ is positive too. Thus $G>0$ at $kb=j$, and a root lies in $0<kb<j$.

This root belongs to the lowest mode. The core function $J_0(kr)$ has no zero for $kr<j$. In the shell, (A9) gives

$$\frac{d}{dx}\frac{Y_0(x)}{J_0(x)}=\frac{2}{\pi x\,J_0^2(x)}>0\qquad(0<x<j),$$

so $Y_0(kb)/J_0(kb)$ exceeds $Y_0(kr)/J_0(kr)$ for $r<b$, and the bracket in (A7) is positive there. The mode has no node inside the gate, and by Sturm's oscillation theorem it has the smallest $k$. Therefore

$$\Lambda>\frac{\pi b}{j}\qquad\text{for }\varepsilon_s>\varepsilon_i. \tag{A12}$$

Discarding $Y_0$ in the shell makes the scale length too short in this case.

## 6. Limits of the mended result

**Equal permittivities.** The first term of (A11) vanishes and $J_0(kb)=0$ remains. Hence $\Lambda=\pi b/j$, which is 1.306 times $b$.

**Vanishing shell.** For $t_i\to0$ the bracket $\Delta$ tends to zero and $J_0(kR)=0$ remains. Hence $\Lambda\to\pi R/j$ for any pair of positive permittivities.

**Weak coupling through the shell.** For $\varepsilon_i/\varepsilon_s\to0$ at fixed $R$ and $b$, the lowest root moves to $kb\to0$. The left side of (A8) then tends to $\varepsilon_s kR/2$ and the right side to $\varepsilon_i/[kR\ln(b/R)]$, so that

$$k^2\to\frac{2\varepsilon_i}{\varepsilon_s R^2\ln(b/R)}. \tag{A13}$$

The mended $\Lambda$ grows without bound in this limit, while (A4) stays fixed.

**Comparison with the double gate.** A planar film of thickness $t_s=2R$ with an insulator of thickness $t_i$ and a gate on each side has the even mode $\cos ky$ in the film, with $y$ measured from its midplane. In the upper insulator the mode is proportional to $\sin k(b-y)$. The same interface conditions give

$$\varepsilon_s\tan(kR)=\varepsilon_i\cot(kt_i). \tag{A14}$$

For equal permittivities this reduces to $\cos kb=0$, so $\Lambda_{\text{DG}}=2b=t_s+2t_i$. The wire then has

$$\frac{\Lambda}{\Lambda_{\text{DG}}}=\frac{\pi}{2j},$$

which is 0.653. With the unequal permittivities of the numerical case, the smallest roots of (A8) and (A14) give a ratio of 0.655.

## 7. Size of the error in the silicon wire

For $R$ = 3 nm and $b$ = 4.00 nm the lowest root of (A8) is $kR$ = 1.312, or $kb$ = 1.750. This lies below $j$, as (A12) requires. A finite-volume discretisation of the radial problem on a uniform grid, which contains no Bessel functions, gives $kb$ = 1.750.

The table compares the two derivations. Its last row is the factor by which the slowest mode has decayed at a distance of 10 nm from the source, taken for the branch $e^{-kz}$.

| Quantity | $Y_0$ discarded in the shell (wrong) | $Y_0$ kept in the shell |
|---|---|---|
| $k$ (nm⁻¹) | 0.601 | 0.437 |
| $\Lambda$ (nm) | 5.23 | 7.18 |
| $e^{-kz}$ | 0.00245 | 0.0126 |

The wrong scale length is too short by 27.2 percent. The exponential turns this into a larger discrepancy: at 10 nm the wrong derivation understates the relative amplitude of the mode by a factor of 5.14.

The error carries over to a channel length chosen from $\Lambda$. Halfway along a channel of length $L$, the mode launched at the source has decayed by $e^{-\pi L/(2\Lambda)}$. A prescribed value of this factor fixes $L/\Lambda$, so the wrong derivation yields a channel that is too short by the same 27.2 percent.